# Order of detection and order of formation in a silicide reaction

**The argument under review**

A metal film M on silicon is held at 700 K while diffraction frames of 10 s are recorded. The monosilicide MSi is reported after about two minutes, and M2Si after about twenty. The manuscript concludes that MSi formed first and that M2Si nucleated some eighteen minutes later.

The data give the times at which two layers became thick enough to be reported. The conclusion concerns the times at which they came into being. To pass from one to the other, we must know how thick a layer can be without being reported, and whether the growth kinetics can keep an early layer that thin. I take these in turn, for a model with round parameters.

**What a frame can report**

Let a frame contain a known mean background of \(B\) counts, with Poisson standard deviation \(\sqrt B\). A peak is claimed when the count exceeds \(B+k\sqrt B\). For a layer to be missed equally rarely, its mean net count \(L\) must lie \(k\) of its own standard deviations above that cut:
\[
L-k\sqrt B=k\sqrt{B+L}.
\]
With \(s=\sqrt{B+L}\), so that \(L=s^2-B\), this becomes \(s^2-ks-\sqrt B(\sqrt B+k)=0\). Its positive root is \(s=\sqrt B+k\), hence
\[
L=s^2-B=k^2+2k\sqrt B .
\]
For 20 background counts per second, 10 s and \(k=3\), \(B=200\) and \(L=9+6\sqrt{200}=93.9\) counts.

A thin layer gives fewer counts and also spreads them. Let \(N\) planes of spacing \(d\) make up the thickness \(x=Nd\), and let \(q\) be the distance from the Bragg position in wavevector. The intensity is
\[
\Big|\sum_{n=0}^{N-1}e^{iqnd}\Big|^2=\frac{\sin^2(qx/2)}{\sin^2(qd/2)}\approx\frac{\sin^2(qx/2)}{(qd/2)^2}\qquad(qd\ll1).
\]
With \(v=qx/2\), its integral over a window \(|q|<w\) is \((2x/d^2)\int_{-U}^{U}v^{-2}\sin^2v\,dv\), where \(U=wx/2\). For an unlimited window the last integral is \(\pi\), so the total is proportional to \(x\). The fraction inside the window follows by parts:
\[
f=\frac2\pi\int_0^U\frac{\sin^2v}{v^2}dv=\frac2\pi\left[\mathrm{Si}(2U)-\frac{\sin^2U}{U}\right],
\]
where \(\mathrm{Si}(z)=\int_0^z u^{-1}\sin u\,du\). For small \(U\), \(f\approx wx/\pi\), and the collected signal falls as \(x^2\).

Take a wavelength of 0.154 nm, a Bragg angle \(\theta=22^\circ\) and a half-window of \(0.5^\circ\) in \(2\theta\). Since \(dq=(2\pi/\lambda_x)\cos\theta\,d(2\theta)\), with \(\lambda_x\) the wavelength, \(w=0.330\) nm\(^{-1}\). Let both silicides give 4 counts per second and nanometre before the window loss. The threshold \(h\) solves \(4hf(h)\times10=93.9\), which gives \(h=4.90\) nm with \(f=0.479\).

I call a phase reported when its thickness reaches \(h\). This is a limit of reliable detection, and the signal does not vanish below it. A 3 nm layer gives 37 net counts on average, against a cut of \(3\sqrt{200}=42\). The shortfall is about a third of a standard deviation, so roughly one frame in three would exceed the cut. A 2 nm layer, by the \(x^2\) law, gives about 16 counts and would seldom do so.

In a long series of frames the distinction matters. A layer that spends many frames between 3 nm and \(h\) will probably exceed the cut in one of them well before it reaches \(h\), and in history A below this could happen to M2Si even before MSi is reported. The reporting times below therefore apply to a strict rule: a phase is accepted only once its peak is expected in all but about one frame in a thousand. A looser rule shortens the interval between the reports. If nine frames in ten were enough, history A would give 84 s for MSi and 800 s for M2Si, in place of 117 s and 1208 s.

**Growth of two layers together**

Consider flat, continuous layers in the order M | M2Si | MSi | Si, with thicknesses \(x_1\) for M2Si and \(x_2\) for MSi. Let \(n_i\) be the formula units per area and \(J_i\) the metal flux through layer \(i\). Composition ranges are narrow, so the layers store no appreciable excess metal. The metal leaving the film is \(2\dot n_1+\dot n_2=J_1\). Each metal atom reaching the substrate binds one silicon atom, so \(\dot n_1+\dot n_2=J_2\). Subtracting, and then substituting back,
\[
\dot n_1=J_1-J_2,\qquad \dot n_2=2J_2-J_1 .
\]
When only metal moves, M2Si both grows and is consumed at its inner side: metal arriving there turns MSi into M2Si, and metal leaving for the silicon turns M2Si into MSi. If silicon also moves, with fluxes \(S_i\) towards the metal, each silicon atom crossing M2Si binds two metal atoms. The same equations then hold with \(J_1+2S_1\) and \(J_2+S_2\) in place of \(J_1\) and \(J_2\).

The drives follow from the formation free energies per formula unit, \(g_1=-1.2\) eV for M2Si and \(g_2=-1.0\) eV for MSi. Chemical potentials are measured from the pure elements, so \(\mu_M=0\) at the metal. At the M2Si/MSi interface, local equilibrium requires \(2\mu_M+\mu_{Si}=g_1\) and \(\mu_M+\mu_{Si}=g_2\), hence \(\mu_M=g_1-g_2\). At the substrate \(\mu_{Si}=0\) and \(\mu_M=g_2\). The drops across the layers are
\[
G_1=g_2-g_1=0.2\ \text{eV},\qquad G_2=g_1-2g_2=0.8\ \text{eV}.
\]

In steady flow \(J_i=-(c_iD_i/k_BT)\,d\mu_M/dz\) is uniform across a layer, with \(z\) the depth. Integrating over the thickness gives
\[
J_i=\frac{a_i}{x_i},\qquad a_i=\frac{c_iD_iG_i}{k_BT},
\]
where \(D_i\) is the diffusivity averaged over chemical potential. These classical equations keep their form in atomic units, with \(k_B\) retained. The metal densities are \(c_1=2/\Omega_1\) and \(c_2=1/\Omega_2\), where the formula volumes are \(\Omega_1=0.033\) and \(\Omega_2=0.022\) nm\(^3\).

I give both layers the same diffusivity, \(10^{11}\exp(-1.8\ \text{eV}/k_BT)=0.0110\) nm\(^2\)/s at \(k_BT=0.0603\) eV. Then \(a_1=2.21\) and \(a_2=6.62\) nm\(^{-1}\)s\(^{-1}\). M2Si is handicapped by its small drive, not by slow diffusion.

**The thickness ratio forgets its origin**

Define \(y=x_1/x_2\), \(\rho=a_1/a_2\) and \(\omega=\Omega_1/\Omega_2\). Since \(a_1/x_1=(a_2/x_2)(\rho/y)\), the relations \(\dot x_i=\Omega_i\dot n_i\) become
\[
\dot x_1=\frac{\Omega_1a_2}{x_2}\Big(\frac\rho y-1\Big),\qquad
\dot x_2=\frac{\Omega_2a_2}{x_2}\Big(2-\frac\rho y\Big).
\]
Now \(\dot y=(\dot x_1-y\dot x_2)/x_2\). Inserting the rates and multiplying the bracket by \(y/y\),
\[
\dot y=-\frac{\Omega_2a_2}{x_2^2\,y}P(y),\qquad P(y)=2y^2+(\omega-\rho)y-\omega\rho .
\]
The product of the roots of \(P\) is \(-\omega\rho/2<0\), so one root is positive:
\[
r=\frac{\rho-\omega+\sqrt{(\omega-\rho)^2+8\omega\rho}}4 .
\]
Below \(r\), \(P<0\) and \(y\) rises; above \(r\), \(y\) falls. The approach is complete in unlimited time, because \(d(x_2^2)/dt\le4\Omega_2a_2\) makes \(\int dt/x_2^2\) diverge. Moreover \(P(\rho/2)=-\omega\rho/2\) and \(P(\rho)=\rho^2\), so \(\rho/2<r<\rho\). At \(y=r\) both layers therefore thicken, with
\[
x_1=rx_2,\qquad x_2^2=k_2t,\qquad k_2=2\Omega_2a_2(2-\rho/r).
\]

To see how fast the early ratio is lost, divide \(\dot y\) by \(\dot x_2/x_2\):
\[
\frac{dy}{d\ln x_2}=-\frac{P(y)}{2y-\rho}.
\]
Near the root, \(P(y)\approx P'(r)(y-r)\), and \(P'(r)=4r+\omega-\rho\) equals the square root in the formula for \(r\). A small deviation therefore decays as \(x_2^{-\lambda}\), with
\[
\lambda=\frac{\sqrt{(\omega-\rho)^2+8\omega\rho}}{2r-\rho}.
\]
Here \(\rho=1/3\) and \(\omega=1.5\). The square root is 2.315, so \(r=(-1.167+2.315)/4=0.287\) and \(\lambda=9.6\). Direct integration of the rate equations from a ratio 0.1% above \(r\), while \(x_2\) grew from 1 to 1.5 nm, gave the same exponent, 9.60. A growth of MSi by half reduces a small deviation about fifty-fold.

**Which phase is reported first**

Let the thresholds \(h_1,h_2\) be well above the early thicknesses. Then \(t_1=h_1^2/(r^2k_2)\) and \(t_2=h_2^2/k_2\), so
\[
\frac{t_1}{t_2}=\Big(\frac{h_1}{rh_2}\Big)^2 .
\]
MSi is reported first if and only if \(r<h_1/h_2\). The order of formation does not enter.

Two limits show the range. For \(\rho\ll\omega\), \(r\approx\rho\): M2Si is thin enough to pass on nearly all the metal it receives. For \(\rho\gg\omega\), \(r\approx\rho/2\): if \(\rho\) also exceeds 2, M2Si is the thicker layer and, with equal thresholds, is reported first. The boundary for equal thresholds is \(P(1)=2+\omega-\rho-\omega\rho=0\), or \(\rho=(2+\omega)/(1+\omega)=1.4\). Since \(\rho=D_1/(3D_2)\) with the present drives and volumes, MSi is no longer reported first once the metal diffusivity in M2Si is more than 4.2 times that in MSi. M2Si is then reported first, again whichever phase formed first.

**Two histories behind one record**

In history A, M2Si forms first and grows alone. At its contact with silicon \(2\mu_M=g_1\), so the drop in \(\mu_M\) is 0.6 eV, three times \(G_1\), and the flux is \(3a_1/x_1\). Each formula unit takes two metal atoms, so \(\dot x_1=\Omega_1(3a_1/x_1)/2\) and \(x_1^2=3\Omega_1a_1t\). A thickness of 3 nm is reached at \(9/(3\times0.033\times2.206)=41\) s.

I then impose nucleation of 0.5 nm of MSi by M2Si + Si → 2 MSi. This costs \(0.5\,\Omega_1/(2\Omega_2)=0.375\) nm of M2Si and leaves 2.625 nm. The young MSi draws metal quickly, and M2Si thins to 1.16 nm before it thickens again. It does not disappear, because \(J_1=a_1/x_1\) grows without bound as \(x_1\) shrinks.

In history B, MSi forms first. Alone, it has a drop of 1.0 eV and reaches 3 nm at 25 s. Then 0.6 nm of M2Si is inserted by M + MSi → M2Si, which leaves 2.6 nm of MSi.

Integration of the rate equations gives these reporting times:

- History A: MSi at 117 s, M2Si at 1208 s.
- History B: MSi at 97 s, M2Si at 1189 s.

When MSi is reported in history A, the older M2Si layer is 1.42 nm thick. When M2Si is reported, MSi has reached 17 nm. The interval between reports is 1091 s in A and 1092 s in B, and the law \((h^2/k_2)(1/r^2-1)\) gives 1092 s. The ratio of times in A is 10.3 rather than the ideal \(1/r^2=12.1\), because the early stage shifts both times by a similar amount.

What remains of the early order is a clock shift of 20 s, or two frames. Heating at 1 K/s from 300 to 700 K is equivalent to 22 s at 700 K, enough for 2.2 nm of M2Si if it grows alone. Unless the ramp and the absolute growth constant are known well, the shift cannot be assigned to one history. It also depends on the thickness at which the second phase nucleated. An eighteen-minute interval can thus arise from growth alone, and by itself it gives no date for the nucleation of M2Si.

**Thin films**

The metal used by the time M2Si reaches \(h\) sets a film thickness
\[
L^*=\Omega_M\Big(\frac{2h}{\Omega_1}+\frac{h}{r\Omega_2}\Big)=11.8\ \text{nm},
\]
with \(\Omega_M=0.011\) nm\(^3\) per metal atom. In a thinner film M2Si does not reach \(h\), provided that its early layer also stayed below \(h\).

Starting as in history A, an 8 nm film runs out of metal at 566 s, with 3.3 nm of M2Si and 11.6 nm of MSi. Then \(J_1=0\), so \(\dot x_1=-\Omega_1a_2/x_2\) and \(\dot x_2=2\Omega_2a_2/x_2\). The second equation integrates to a rise of \(x_2^2\) by \(4\Omega_2a_2\) per unit time. At 776 s M2Si is gone and 16 nm of MSi remains.

The first phase has formed and vanished without reaching the reliable limit. It would not be truly invisible: at 3.3 nm its mean signal is close to the cut, and many single frames would show an excess. Hiding it well takes a thinner film and a thinner early layer.

**When the early layer really disappears**

Suppose that a reaction at the M2Si interface needs a potential drop \(J_1/\kappa\), where \(\kappa\) is a rate coefficient. Then \(G_1=J_1x_1k_BT/(c_1D_1)+J_1/\kappa\), or
\[
J_1=\frac{a_1}{x_1+\ell_1},\qquad \ell_1=\frac{c_1D_1}{k_BT\,\kappa}.
\]
The flux now stays finite as \(x_1\to0\). A vanishingly thin M2Si layer can grow only if \(a_1/\ell_1>a_2/x_2\), that is, if \(x_2>\ell_1/\rho\).

With the two-layer starting thicknesses of history A held fixed, \(\ell_1=0.3\) nm leaves 1.14 nm of hidden M2Si when MSi is reported. With \(\ell_1=3\) nm, M2Si is consumed when MSi reaches 4.5 nm, just before MSi is reported, and cannot return until MSi exceeds 9 nm. M2Si is then truly absent when MSi is first seen, although it had formed earlier. The order of reports therefore does not prove a hidden layer either.

**Relation to real contacts**

The volumes and formation energies are roughly those of cobalt silicides. The growth rate and the equal diffusivities are choices, and the result is not a prediction for cobalt. The factor of 4.2 found above is modest, so a real metal may well fall on the other side. Real layers can also be rough, discontinuous or textured. Texture changes \(h_1/h_2\) directly, and islands invalidate the one-dimensional fluxes.

For the example's own numbers, the neglected effects differ in size. With hops of length \(b=0.25\) nm, nonlinear response multiplies each flux by \(\sinh u/u\), where \(u=G_ib/(2k_BTx_i)\). When MSi is reported, this adds 1.4% in M2Si and 1.9% in MSi. In the 0.5 nm layer of young MSi, however, \(u=3.3\) and the flux is about four times the linear value. Including the effect throughout both histories brings the MSi reports forward by 7 to 8% and the M2Si reports by 1%. Absorption in a 30 nm metal film removes about 5% of the signal. An added interface energy of 1 eV/nm\(^2\) requires at least 0.17 nm of M2Si, well below the 1.16 nm minimum, though a layer of a few atomic planes strains any continuum model.

Nucleation is the weakest point. For a sphere with interface energy \(\gamma\) and free-energy gain \(\Delta\) per volume, the cost \(4\pi R^2\gamma-\tfrac43\pi R^3\Delta\) is largest at \(R=2\gamma/\Delta\), where it equals \(16\pi\gamma^3/(3\Delta^2)\). With \(\gamma=1\) eV/nm\(^2\) this is 0.05 eV for MSi at M2Si/Si and 0.46 eV for M2Si at M/MSi. The first is below \(k_BT\), so this estimate does not explain why M2Si should grow alone for 41 s. That stage is imposed; a shorter one would leave a thinner early layer. For MSi2, with an assumed drive of 0.05 eV per formula unit, the barrier is 10 eV, but at half the interface energy it is only 1.3 eV, so leaving MSi2 out is an assumption. The cubic dependence on \(\gamma\) makes all three values rough.

**What the manuscript needs**

The most direct test of the eighteen-minute delay is to quench a sample when MSi is first reported and count for longer. The hidden 1.42 nm layer gives 0.84 counts per second, and the condition \(0.84\,t=9+6\sqrt{20\,t}\), with \(t\) in seconds, gives about 1040 s. Its signal is 4% of the background, so the background must be known considerably better than that. A cross-section by electron microscopy would address the same question without this limit.

Finding M2Si would show that it nucleated before MSi was reported, and not eighteen minutes later. It would not show which phase formed first, because history B hides almost the same thickness at that moment. A null result would bound the M2Si thickness at the moment of quenching. It would not exclude an earlier layer that had been consumed, for which samples quenched sooner are needed. Until then the data support the statement that MSi was the first phase to reach the detection limit. The numerical output below lists the main values used here.

## Values computed for the example and the checks

```
T 700 K; kT 0.06032 eV; D0 1.0e+11 nm2/s; Q 1.8 eV
volumes M2Si, MSi, M: 0.033, 0.022, 0.011 nm3
formation free energies M2Si, MSi: -1.2, -1.0 eV
drives G1, G2: 0.200, 0.800 eV
diffusivity in both layers: 0.01098 nm2/s
a1, a2: 2.2062, 6.6186 1/(nm s)
rho 0.3333; omega 1.5000; fixed ratio r 0.2872
k2 0.2444 nm2/s; memory exponent 9.606, measured 9.601
wavelength 0.154 nm; Bragg angle 22 deg; half-window 0.5 deg
half-window in wavevector: 0.3301 1/nm
signal 4.0 counts/(s nm); background 20.0 counts/s
frame 10.0 s; error level k 3.0
net counts needed per frame: 93.85 counts
false alarm 0.00176; miss 0.00104 (probabilities)
threshold h 4.897 nm; window fraction there 0.479
net counts from 3 nm M2Si: 36.82 counts
A: M2Si alone reaches 3.0 nm at 41.2 s
A: start with both, x1, x2: 2.625, 0.500 nm
A: MSi seen 116.8 s; M2Si seen 1208.0 s
A: thinnest M2Si 1.164 nm; when MSi seen 1.418 nm
A: MSi thickness when M2Si seen 17.05 nm
B: MSi alone reaches 3.0 nm at 24.7 s
B: start with both, x1, x2: 0.600, 2.600 nm
B: MSi seen 97.1 s; M2Si seen 1188.6 s
detection gap A, B, law: 1091.2, 1091.5, 1091.5 s
clock shift of MSi detection, A minus B: 19.71 s
ideal ratio of detection times: 12.12
metal film 30.0 nm; used when M2Si seen 11.79 nm
hidden-layer signal rate: 0.8406 counts/s
hidden signal / background: 4.203 %
counting time to reveal it after quench: 1040 s
film thickness below which M2Si stays unseen: 11.79 nm
thin film 8.0 nm: metal gone at 566.0 s
thin film then: M2Si 3.323 nm, MSi 11.570 nm
thin film: M2Si gone at 775.7 s; MSi 16.00 nm
barrier length 3.0 nm: M2Si lost when MSi is 4.531 nm
same barrier: M2Si can return when MSi exceeds: 9 nm
barrier length 0.3 nm: hidden M2Si 1.136 nm
hop length 0.25 nm; flux excess M2Si, MSi: 1.43, 1.92 %
ramp 1.0 K/s: equals 22.0 s at T; M2Si grown 2.19 nm
absorption loss through metal film (3e-4 per nm): 4.691 %
interface energy 1.0 eV/nm2: least M2Si thickness 0.165 nm
nucleation barrier MSi at M2Si/Si: 0.051 eV
nucleation barrier M2Si at M/MSi: 0.456 eV
nucleation barrier MSi2 (drive 0.05 eV, 0.039 nm3): 10.19 eV
```
